# Where an s–p oxide chain has its valence maximum, and why: a numerical check

```python
"""
Result under test: a chain of cation s orbitals and oxygen p-sigma orbitals has
its valence maximum at k = 0 when s is empty above p (2 electrons per cell), and
at k = pi/a when s is filled below p (4 electrons per cell).
Symbols: a period; e_s, e_p, e_c energies of cation s, oxygen p, cation p;
D = |e_s - e_p|; t s-p hopping; tau oxygen-oxygen hopping; t_c hopping of
cation p to oxygen p; R = sqrt(D^2/4 + 4 t^2); u = sin^2(k a/2).
Energies are in eV, lengths in nm, k is printed in units of pi/a.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.constants import hbar, m_e, e as q_e, k as k_B

N = 40                                  # cells in the ring (even)
a, t, e_p, D = 0.42, 2.0, 0.0, 4.0
e_empty, e_filled = e_p + D, e_p - D
tau, t_c, t_pi, split, overlap = 0.1, 2.5, 0.6, 7.0, 0.1
temperature = 300.0
h2m = hbar**2 / (m_e * q_e) * 1e18      # hbar^2/m_e in eV nm^2


def ring(e_s, t, tau=0.0, e_c=None, t_c=0.0):
    """Real-space Hamiltonian of a closed ring; each bond is entered once."""
    size = 2 * N if e_c is None else 3 * N
    H = np.zeros((size, size))
    for n in range(N):
        m = (n + 1) % N
        H[n, n] = e_s
        H[N + n, N + n] = e_p
        H[n, N + n] += t                # cation left of the oxygen
        H[m, N + n] -= t                # cation right of the oxygen
        H[N + n, N + m] += tau
        if e_c is not None:
            H[2 * N + n, 2 * N + n] = e_c
            H[N + n, 2 * N + n] += t_c
            H[N + n, 2 * N + m] += t_c
    return H + H.T - np.diag(np.diag(H))


def orbital(H, level, S=None):
    """Energy, |k| in pi/a from the translation property, and s weight."""
    energy, vectors = eigh(H, S)
    v = vectors[:, level]
    shifted = np.concatenate([np.roll(b, 1) for b in v.reshape(-1, N)])
    cosine = np.clip(v @ shifted / (v @ v), -1, 1)
    return energy[level], np.arccos(cosine) / np.pi, v[:N] @ v[:N] / (v @ v)


def bloch(ka, e_s, t, tau=0.0, e_c=None, t_c=0.0):
    """Band energies from an explicit sum over neighbours with phases."""
    right, left = np.exp(0.5j * ka), np.exp(-0.5j * ka)
    H = np.zeros((3, 3), complex)
    H[0, 0] = e_s
    H[1, 1] = e_p + tau * (right**2 + left**2)
    H[0, 1] = t * right - t * left
    H[1, 0] = np.conj(H[0, 1])
    if e_c is None:
        return np.linalg.eigvalsh(H[:2, :2])
    H[2, 2] = e_c
    H[2, 1] = t_c * (right + left)
    H[1, 2] = np.conj(H[2, 1])
    return np.linalg.eigvalsh(H)


# Signs of the hoppings from overlaps of model orbitals along the axis.
def axis_overlap(cation_power, centre):
    width = 0.1
    f = lambda x: ((x - centre)**cation_power * np.exp(-((x - centre) / width)**2)
                   * x * np.exp(-(x / width)**2))
    return quad(f, -1, 1, points=[0, centre], epsabs=1e-14)[0]


s_left, s_right = axis_overlap(0, -a / 2), axis_overlap(0, a / 2)
assert s_left < 0 < s_right and abs(s_left + s_right) < 1e-10
p_left, p_right = axis_overlap(1, -a / 2), axis_overlap(1, a / 2)
assert p_left < 0 and abs(p_left - p_right) < 1e-10
assert axis_overlap(1, a) < 0           # equal p orbitals in a row: tau > 0

# Closed dispersion against the spectrum of the real-space ring.
R = np.sqrt(D**2 / 4 + 4 * t**2)
u_ring = np.sin(np.pi * np.arange(N) / N)**2
for e_s in (e_empty, e_filled):
    root = np.sqrt(D**2 / 4 + 4 * t**2 * u_ring)
    formula = np.sort(np.concatenate([(e_s + e_p) / 2 - root, (e_s + e_p) / 2 + root]))
    assert np.allclose(formula, np.linalg.eigvalsh(ring(e_s, t)), atol=1e-10)
    # Ring and Bloch bands must also agree with every hopping present.
    full = (e_s, t, tau, e_s + split, t_c)
    bands_full = np.sort(np.concatenate(
        [bloch(2 * np.pi * j / N, *full) for j in range(N)]))
    assert np.allclose(bands_full, np.linalg.eigvalsh(ring(*full)), atol=1e-10)

# Highest filled orbital for both level orders and both electron counts.
top = {}
for order, e_s in (("above", e_empty), ("below", e_filled)):
    for electrons in (2, 4):
        top[order, electrons] = orbital(ring(e_s, t), electrons // 2 * N - 1)
E1, k1, w1 = top["above", 2]
E2, k2, w2 = top["below", 4]
control2, control4 = top["below", 2], top["above", 4]
assert k1 < 1e-5 and abs(E1 - e_p) < 1e-10 and w1 < 1e-10
assert abs(k2 - 1) < 1e-5 and abs(E2 - ((e_filled + e_p) / 2 + R)) < 1e-10
assert abs(w2 - 0.5 * (1 - D / (2 * R))) < 1e-10
assert control2[1] < 1e-5 and abs(control2[2] - 1) < 1e-10
assert abs(control4[1] - 1) < 1e-5
gap1 = orbital(ring(e_empty, t), N)
assert gap1[1] < 1e-5 and abs(gap1[0] - E1 - D) < 1e-10


# Hole masses: numerical curvature against the formulas.
def hole_mass(e_s, band, ka, step=0.01):
    E = [bloch(ka + j * step, e_s, t)[band] for j in (-1, 0, 1)]
    return -h2m / ((E[0] - 2 * E[1] + E[2]) * a**2 / step**2)


mass1, mass2 = h2m * D / (2 * t**2 * a**2), h2m * R / (t**2 * a**2)
assert abs(hole_mass(e_empty, 0, 0.0) / mass1 - 1) < 1e-3
assert abs(hole_mass(e_filled, 1, np.pi) / mass2 - 1) < 1e-3

# Oxygen-oxygen hopping: flat band at the threshold, switch on crossing it.
tau_limit = (-D + np.sqrt(D**2 + 8 * t**2)) / 4
upper = np.linalg.eigvalsh(ring(e_filled, t, tau_limit))[N:]
assert np.allclose(upper, e_p + 2 * tau_limit, atol=1e-9)
assert abs(orbital(ring(e_filled, t, 0.95 * tau_limit), 2 * N - 1)[1] - 1) < 1e-5
assert orbital(ring(e_filled, t, 1.05 * tau_limit), 2 * N - 1)[1] < 1e-5

# Slope law and monotonic bands with cation p included, random parameters.
rng = np.random.default_rng(3)
for trial in range(100):
    es = rng.uniform(-6, 6)
    par = (es, rng.uniform(0.5, 2.5), rng.uniform(0, 0.5),
           es + rng.uniform(3, 9), rng.uniform(0.5, 2.5))
    bands = lambda u: bloch(2 * np.arcsin(np.sqrt(u)), *par)
    u, step = rng.uniform(0.2, 0.8), 1e-5
    numeric = (bands(u + step) - bands(u - step)) / (2 * step)
    E = bands(u)
    x, y = E - par[0], E - par[3]
    lam = par[1]**2 / x - par[4]**2 / y - par[2]
    A = 1 + 4 * par[1]**2 * u / x**2 + 4 * par[4]**2 * (1 - u) / y**2
    assert np.all(np.abs(numeric - 4 * lam / A) < 1e-4 * (1 + np.abs(numeric)))
    change = np.diff([bands(v) for v in np.linspace(0, 1, 21)], axis=0)
    for b in range(3):
        assert np.all(change[:, b] > -1e-10) or np.all(change[:, b] < 1e-10)

# Example with cation p and oxygen-oxygen hopping together.
c1, c2 = e_empty + split, e_filled + split
X1 = orbital(ring(e_empty, t, tau, c1, t_c), N - 1)
H2 = ring(e_filled, t, tau, c2, t_c)
X2, L2 = orbital(H2, 2 * N - 1), orbital(H2, 2 * N)
assert X1[1] < 1e-5 and abs(X2[1] - 1) < 1e-5 and abs(L2[1] - 1) < 1e-5
E_edge = ((e_empty + e_p - 2 * tau) / 2
          - np.sqrt(((e_empty - e_p + 2 * tau) / 2)**2 + 4 * t**2))
t_c_limit = 0.5 * np.sqrt((e_p + 2 * tau - E_edge) * (c1 - E_edge))
assert orbital(ring(e_empty, t, tau, c1, 0.97 * t_c_limit), N - 1)[1] < 1e-5
assert abs(orbital(ring(e_empty, t, tau, c1, 1.03 * t_c_limit), N - 1)[1] - 1) < 1e-5

# Oxygen pi band; the s orbital is decoupled by symmetry and parked far below.
P1 = orbital(ring(-50.0, 0.0, 0.0, c1, t_pi), 2 * N - 1)
P2 = orbital(ring(-50.0, 0.0, 0.0, c2, t_pi), 2 * N - 1)
assert abs(P1[1] - 1) < 1e-5 and abs(P2[1] - 1) < 1e-5
assert P1[0] > X1[0] and P2[0] < X2[0]

# Orbital overlap, opposite in sign to the hopping (energies counted from e_p).
S = np.eye(2 * N)
for n in range(N):
    for cation, value in ((n, -overlap), ((n + 1) % N, overlap)):
        S[cation, N + n] = S[N + n, cation] = value
O1 = orbital(ring(e_empty, t), N - 1, S)
O2 = orbital(ring(e_filled, t), 2 * N - 1, S)
assert O1[1] < 1e-5 and abs(O2[1] - 1) < 1e-5

# Non-parabolicity for a hole whose parabolic energy is k_B T.
kT = k_B * temperature / q_e
ka1, ka2 = (a * np.sqrt(2 * m * kT / h2m) for m in (mass1, mass2))
dev1 = (E1 - bloch(ka1, e_empty, t)[0]) / kT - 1
dev2 = (E2 - bloch(np.pi + ka2, e_filled, t)[1]) / kT - 1
assert abs(dev1) < 0.05 and abs(dev2) < 0.05


def clean(value):
    """Remove rounding residues so that zero is not printed as minus zero."""
    return np.round(value, 9) + 0.0


def show(label, value, unit="", digits=3):
    print(f"{label}: {clean(value):.{digits}f} {unit}".rstrip())


print("INPUTS")
show("period a", a, "nm", 2)
show("s-p hopping t", t, "eV", 1)
show("oxygen p level", e_p, "eV", 1)
show("empty s level", e_empty, "eV", 1)
show("filled s level", e_filled, "eV", 1)
show("hbar^2/m_e", h2m, "eV nm^2", 5)
show("root R", R, "eV")
print("BANDS (lower, upper) in eV at k = 0, 0.5, 1 pi/a")
for name, e_s in (("s above p", e_empty), ("s below p", e_filled)):
    rows = [clean(bloch(f * np.pi, e_s, t)) for f in (0, 0.5, 1)]
    print(name + ": " + "; ".join(f"{r[0]:.3f}, {r[1]:.3f}" for r in rows))
print("VALENCE MAXIMUM: energy (eV), k (pi/a), s weight")
for (order, electrons), r in top.items():
    print(f"s {order} p, {electrons} electrons per cell: "
          f"{clean(r[0]):.3f}, {r[1]:.2f}, {r[2]:.3f}")
show("direct gap at k=0, empty s", gap1[0] - E1, "eV")
show("width of p-like band, both cases", R - D / 2, "eV")
show("hole mass at centre, empty s", mass1, "m_e")
show("hole mass at boundary, filled s", mass2, "m_e")
show("mass ratio boundary/centre", mass2 / mass1)
print("NEGLECTED EFFECTS")
show("oxygen-oxygen hopping tau", tau, "eV", 1)
show("limit of tau, filled s", tau_limit, "eV")
show("cation p to oxygen hopping t_c", t_c, "eV", 1)
show("cation p level, empty s", c1, "eV", 1)
show("cation p level, filled s", c2, "eV", 1)
show("sigma top with tau and cation p, empty s", X1[0], "eV")
show("its k", X1[1], "pi/a", 2)
show("limit of t_c, empty s", t_c_limit, "eV")
show("sigma top with tau and cation p, filled s", X2[0], "eV")
show("its k", X2[1], "pi/a", 2)
show("gap to cation p, filled s", L2[0] - X2[0], "eV")
show("k of conduction minimum, filled s", L2[1], "pi/a", 2)
show("pi hopping", t_pi, "eV", 1)
show("k of pi top, empty s", P1[1], "pi/a", 2)
show("pi top minus sigma top, empty s", P1[0] - X1[0], "eV")
show("sigma top minus pi top, filled s", X2[0] - P2[0], "eV")
show("neighbour overlap", overlap, "", 2)
show("shift of top by overlap, empty s", O1[0] - E1, "eV")
show("shift of top by overlap, filled s", O2[0] - E2, "eV")
show("temperature", temperature, "K", 0)
show("thermal energy", kT, "eV", 4)
show("non-parabolic change at kT, empty s", 100 * dev1, "%", 2)
show("non-parabolic change at kT, filled s", 100 * dev2, "%", 2)
print("success")
```

It prints:

```
INPUTS
period a: 0.42 nm
s-p hopping t: 2.0 eV
oxygen p level: 0.0 eV
empty s level: 4.0 eV
filled s level: -4.0 eV
hbar^2/m_e: 0.07620 eV nm^2
root R: 4.472 eV
BANDS (lower, upper) in eV at k = 0, 0.5, 1 pi/a
s above p: 0.000, 4.000; -1.464, 5.464; -2.472, 6.472
s below p: -4.000, 0.000; -5.464, 1.464; -6.472, 2.472
VALENCE MAXIMUM: energy (eV), k (pi/a), s weight
s above p, 2 electrons per cell: 0.000, 0.00, 0.000
s above p, 4 electrons per cell: 6.472, 1.00, 0.724
s below p, 2 electrons per cell: -4.000, 0.00, 1.000
s below p, 4 electrons per cell: 2.472, 1.00, 0.276
direct gap at k=0, empty s: 4.000 eV
width of p-like band, both cases: 2.472 eV
hole mass at centre, empty s: 0.216 m_e
hole mass at boundary, filled s: 0.483 m_e
mass ratio boundary/centre: 2.236
NEGLECTED EFFECTS
oxygen-oxygen hopping tau: 0.1 eV
limit of tau, filled s: 0.732 eV
cation p to oxygen hopping t_c: 2.5 eV
cation p level, empty s: 11.0 eV
cation p level, filled s: 3.0 eV
sigma top with tau and cation p, empty s: -1.759 eV
its k: 0.00 pi/a
limit of t_c, empty s: 3.097 eV
sigma top with tau and cation p, filled s: 2.328 eV
its k: 1.00 pi/a
gap to cation p, filled s: 0.672 eV
k of conduction minimum, filled s: 1.00 pi/a
pi hopping: 0.6 eV
k of pi top, empty s: 1.00 pi/a
pi top minus sigma top, empty s: 1.759 eV
sigma top minus pi top, filled s: 2.328 eV
neighbour overlap: 0.10
shift of top by overlap, empty s: 0.000 eV
shift of top by overlap, filled s: 0.547 eV
temperature: 300 K
thermal energy: 0.0259 eV
non-parabolic change at kT, empty s: -0.85 %
non-parabolic change at kT, filled s: -0.19 %
success
```
